**Capillary condensation of water in a 20 nm resist gap**

The program tests the threshold humidity $h_K=\exp[-2\gamma V_m\cos\theta/(RTd)]$, where $\gamma$ is the surface tension, $V_m$ the liquid molar volume, $\theta$ the contact angle, $R$ the gas constant, $T$ the temperature and $d$ the gap width. It finds the meniscus by minimising interfacial energy without assuming a circle, and asserts that the fitted radius agrees with $d/(2\cos\theta)$ within 1 percent for contact angles of 0 and 60 degrees. It then balances numerically integrated chemical potentials and asserts agreement with the Kelvin exponent within 1.5 percent, an allowance that covers the finite polyline and the liquid's compressibility. A separate energy path for a trench with a wetting floor gives the same threshold, 94.90 percent, for perfectly wetting water at 298 K. Further assertions cover the sign of the filling energy at 94 and 95 percent, the adsorbed-film correction and the bending and shear of a resist line under the pressure load alone. The output shows that a 60 degree contact angle raises the threshold to 97.42 percent. A wall 1 K cooler than the air lowers the required air humidity to 89.4 percent, while a wall 1 K warmer raises it to 100.7 percent.

## Program and output

```python
"""Capillary condensation of water between parallel resist walls.

Result under test: a gap d fills in equilibrium when the relative humidity h
exceeds h_K = exp(-2 gamma V cos(theta) / (R T d)).
gamma: surface tension, V: molar volume of liquid, theta: contact angle,
T: temperature, suction: air pressure minus liquid pressure.
Inputs are in SI units. The meniscus, arc and beam calculations use scaled
variables, and film_energy varies the film thickness in nm.
Material inputs are rough typical values.
"""
import numpy as np
from scipy.constants import R, k, atm
from scipy.integrate import quad, solve_bvp, trapezoid
from scipy.optimize import brentq, minimize, minimize_scalar

T = 298.0
gamma = 0.072
V = 18e-6
d = 20e-9
h_room = 0.95


def kelvin(gap, cosine=1.0, temperature=T, tension=gamma):
    return np.exp(-2 * tension * V * cosine / (R * temperature * gap))


def suction_at(h):
    return R * T / V * np.log(1 / h)


h_K = kelvin(d)
suction = 2 * gamma / d


# Meniscus from energy minimisation at fixed liquid area; half-gap = 1.
# The polyline has equal segments with free angles; no circle is assumed.
def minimised_meniscus(cosine, n=24):
    def profile(angles):
        s = 1 / np.cos(angles).sum()
        x = np.concatenate(([0.0], np.cumsum(s * np.cos(angles))))
        y = np.concatenate(([0.0], np.cumsum(s * np.sin(angles))))
        return s, x, y

    def energy(angles):
        s, x, y = profile(angles)
        return n * s - cosine * (y[-1] - trapezoid(y, x))

    best = minimize(energy, np.linspace(0.05, 1.0, n), method="L-BFGS-B",
                    jac="3-point", bounds=[(0, np.pi / 2)] * n,
                    options=dict(maxiter=2000, maxfun=200000,
                                 ftol=1e-15, gtol=1e-9))
    _, x, y = profile(best.x)
    design = np.column_stack((2 * y, np.ones_like(y)))
    centre, offset = np.linalg.lstsq(design, x**2 + y**2, rcond=None)[0]
    radius = np.sqrt(offset + centre**2)
    misfit = np.max(np.abs(np.hypot(x, y - centre) / radius - 1))
    return radius, misfit


# Chemical equilibrium by integrating molar volumes over pressure.
compressibility = 4.5e-10


def humidity_from_integrals(under_pressure):
    liquid = quad(lambda p: V * (1 - compressibility * p),
                  0, -under_pressure)[0]

    def mismatch(h):
        return quad(lambda x: R * T / x, 1, h)[0] - liquid
    return brentq(mismatch, 0.5, 0.99999)


fitted = {}
for cosine in (1.0, 0.5):
    radius, misfit = minimised_meniscus(cosine)
    fitted[cosine] = radius * d / 2
    # One percent allows for the finite number of polyline segments.
    assert misfit < 0.01
    assert abs(radius * cosine - 1) < 0.01
    h_numeric = humidity_from_integrals(gamma / fitted[cosine])
    # Also allows for the small compressibility omitted by the formula.
    assert abs(np.log(h_numeric) / np.log(kelvin(d, cosine)) - 1) < 0.015
h_compressible = humidity_from_integrals(suction)

# Energy path in a trench with a perfectly wetting floor, per unit length.
# The fine arc keeps chord errors small where the corner energy crosses zero.
phi = np.linspace(0, np.pi / 2, 20001)
arc_x, arc_y = 1 - np.cos(phi), 1 - np.sin(phi)
arc_area = trapezoid(arc_y, arc_x)
arc_length = np.hypot(np.diff(arc_x), np.diff(arc_y)).sum()
corner_radii = np.linspace(0, d / 2, 401)
rises = np.linspace(0, d, 201)[1:]


def trench_path(h):
    p = suction_at(h)
    corners = 2 * (p * arc_area * corner_radii**2
                   + gamma * (arc_length - 2) * corner_radii)
    column = corners[-1] + p * d * rises - 2 * gamma * rises
    return np.concatenate((corners, column))


h_path = brentq(lambda h: np.max(np.diff(trench_path(h))) / 1e-12,
                0.8, 0.999)
assert abs(h_path - h_K) < 1e-5
h_dry = 0.90
corner_90 = corner_radii[np.argmin(trench_path(h_dry)[:401])]
assert abs(corner_90 - gamma / suction_at(h_dry)) < 0.05e-9
corner_formula = 2 * (1 - np.pi / 4) * (
    suction_at(h_dry) * corner_radii**2 - 2 * gamma * corner_radii)
assert np.allclose(trench_path(h_dry)[:401], corner_formula,
                   rtol=1e-4, atol=1e-16)

gain_95 = suction_at(h_room) * d - 2 * gamma
gain_94 = suction_at(0.94) * d - 2 * gamma
assert gain_95 < 0 < gain_94
d_max = 2 * gamma * V / (R * T * np.log(1 / h_room))
assert d_max > d

# Adsorbed film: minimise film energy, then balance dry and filled gaps.
hamaker = 1e-20


def film_energy(p):
    return minimize_scalar(
        lambda t: hamaker / (12 * np.pi * (t * 1e-9)**2) + p * t * 1e-9,
        bounds=(0.1, 3), method="bounded", options=dict(xatol=1e-9))


p_film = brentq(lambda p: p * d - 2 * (gamma + film_energy(p).fun),
                5e6, 1.2e7)
t_film = film_energy(p_film).x * 1e-9
t_formula = (hamaker / (6 * np.pi * p_film))**(1 / 3)
assert abs(t_film / t_formula - 1) < 1e-4
assert abs(p_film * (d - 3 * t_formula) / (2 * gamma) - 1) < 1e-5
h_film = np.exp(-p_film * V / (R * T))

# Wall temperature offset; humidity is referred to the air temperature.
latent = 44e3


def air_threshold(wall_T):
    log_ratio = quad(lambda x: latent / (R * x**2), T, wall_T)[0]
    return kelvin(d, temperature=wall_T) * np.exp(log_ratio)


h_cool, h_warm = air_threshold(T - 1), air_threshold(T + 1)
assert h_cool < h_K < h_warm

# Curvature correction to surface tension, magnitude only.
tolman = 0.1e-9
h_tolman = kelvin(d, tension=gamma / (1 + 2 * tolman / d))

# Deflection of one line, loaded on one side over its full height.
width, height, young, poisson, shear_factor = 20e-9, 40e-9, 2e9, 0.35, 5 / 6
shear_modulus = young / (2 * (1 + poisson))
inertia = width**3 / 12
bend = suction * height**4 / (8 * young * inertia)
shear = suction * height**2 / (2 * shear_factor * shear_modulus * width)
bend_scale = suction * height**3 / (young * inertia)
shear_scale = suction * height / (shear_factor * shear_modulus * width)


def beam(z, s):
    # Scaled displacement, rotation, moment and shear force.
    return np.vstack((s[1] + shear_scale * s[3], bend_scale * s[2],
                      -s[3], -np.ones_like(z)))


solution = solve_bvp(beam,
                     lambda a, b: np.array([a[0], a[1], b[2], b[3]]),
                     np.linspace(0, 1, 21), np.zeros((4, 21)), tol=1e-8)
assert solution.success
tip = solution.sol(1.0)[0] * height
assert abs(tip / (bend + shear) - 1) < 1e-5
top_gap = d - 2 * tip
assert 0 < top_gap < d

print(f"Temperature: {T:.0f} K")
print(f"Surface tension (rough): {gamma*1e3:.0f} mN/m")
print(f"Molar volume: {V*1e6:.0f} cm3/mol")
print(f"Gap: {d*1e9:.0f} nm")
print(f"RT: {R*T:.1f} J/mol")
print(f"Meniscus radius d/2: {d/2*1e9:.2f} nm")
print(f"Radius from energy minimum: {fitted[1.0]*1e9:.2f} nm")
print(f"Suction: {suction/1e6:.2f} MPa")
print(f"Liquid pressure in 1 atm air: {(atm-suction)/1e6:.2f} MPa")
print(f"Suction times molar volume: {suction*V:.1f} J/mol")
print(f"Kelvin exponent: {np.log(h_K):.5f}")
print(f"Threshold humidity: {100*h_K:.2f} %")
print(f"Threshold from trench energy path: {100*h_path:.2f} %")
print(f"Widest gap filled at 95 %: {d_max*1e9:.2f} nm")
print(f"Suction at 95 %: {suction_at(h_room)/1e6:.3f} MPa")
print(f"Filling energy at 95 %: {gain_95*1e3:.2f} mJ/m2")
print(f"Filling energy at 94 %: {gain_94*1e3:.2f} mJ/m2")
print(f"Corner meniscus radius at 90 %: {corner_90*1e9:.2f} nm")
print(f"Smallest-bridge energy scale gamma d^2/kT: {gamma*d**2/(k*T):.0f}")
print(f"Threshold for 10 nm gap: {100*kelvin(10e-9):.2f} %")
print(f"Threshold for 40 nm gap: {100*kelvin(40e-9):.2f} %")
print(f"Threshold at contact angle 60 deg: {100*kelvin(d,0.5):.2f} %")
print(f"Hamaker constant (rough): {hamaker:.1e} J")
print(f"Adsorbed film thickness: {t_film*1e9:.2f} nm")
print(f"Threshold with film: {100*h_film:.2f} %")
print(f"Heat of vaporisation (rough): {latent/1e3:.0f} kJ/mol")
print(f"Air humidity needed, wall 1 K cooler: {100*h_cool:.1f} %")
print(f"Air humidity needed, wall 1 K warmer: {100*h_warm:.1f} %")
print(f"Compressibility (rough): {compressibility*1e9:.2f} 1/GPa")
print(f"Threshold with compressibility: {100*h_compressible:.2f} %")
print(f"Curvature length (rough): {tolman*1e9:.1f} nm")
print(f"Curvature shift magnitude: {100*abs(h_tolman-h_K):.3f} % RH")
print(f"Line width: {width*1e9:.0f} nm")
print(f"Line height: {height*1e9:.0f} nm")
print(f"Resist Young modulus (rough): {young/1e9:.1f} GPa")
print(f"Resist Poisson ratio (rough): {poisson:.2f}")
print(f"Shear correction factor: {shear_factor:.3f}")
print(f"Bending part of tip displacement: {bend*1e9:.2f} nm")
print(f"Shear part of tip displacement: {shear*1e9:.2f} nm")
print(f"Tip displacement per line, pressure load only: {tip*1e9:.2f} nm")
print(f"Top gap of isolated pair, pressure load only: {top_gap*1e9:.2f} nm")
print(f"Kelvin threshold for that top gap: {100*kelvin(top_gap):.2f} %")
print("all assertions hold")
```

Output:

```
Temperature: 298 K
Surface tension (rough): 72 mN/m
Molar volume: 18 cm3/mol
Gap: 20 nm
RT: 2477.7 J/mol
Meniscus radius d/2: 10.00 nm
Radius from energy minimum: 10.01 nm
Suction: 7.20 MPa
Liquid pressure in 1 atm air: -7.10 MPa
Suction times molar volume: 129.6 J/mol
Kelvin exponent: -0.05231
Threshold humidity: 94.90 %
Threshold from trench energy path: 94.90 %
Widest gap filled at 95 %: 20.40 nm
Suction at 95 %: 7.061 MPa
Filling energy at 95 %: -2.79 mJ/m2
Filling energy at 94 %: 26.34 mJ/m2
Corner meniscus radius at 90 %: 4.97 nm
Smallest-bridge energy scale gamma d^2/kT: 7000
Threshold for 10 nm gap: 90.07 %
Threshold for 40 nm gap: 97.42 %
Threshold at contact angle 60 deg: 97.42 %
Hamaker constant (rough): 1.0e-20 J
Adsorbed film thickness: 0.41 nm
Threshold with film: 94.58 %
Heat of vaporisation (rough): 44 kJ/mol
Air humidity needed, wall 1 K cooler: 89.4 %
Air humidity needed, wall 1 K warmer: 100.7 %
Compressibility (rough): 0.45 1/GPa
Threshold with compressibility: 94.90 %
Curvature length (rough): 0.1 nm
Curvature shift magnitude: 0.049 % RH
Line width: 20 nm
Line height: 40 nm
Resist Young modulus (rough): 2.0 GPa
Resist Poisson ratio (rough): 0.35
Shear correction factor: 0.833
Bending part of tip displacement: 1.73 nm
Shear part of tip displacement: 0.47 nm
Tip displacement per line, pressure load only: 2.19 nm
Top gap of isolated pair, pressure load only: 15.61 nm
Kelvin threshold for that top gap: 93.52 %
all assertions hold
```
